# The Peak of Internal Quantum Efficiency in the ABC Recombination Model, part 2

In the active region of a semiconductor light emitter, electrons (density $n$) and holes (density $p$) recombine through defects, by emitting light, or by the Auger process. We ask at what density the radiative share $\eta$, the internal quantum efficiency, is largest. The region is undoped and neutral, so $n=p$, and the total rate per volume is

$$
R(n)=An+Bn^2+Cn^3. \tag{2}
$$

Densities are in $\mathrm{cm^{-3}}$ and rates in $\mathrm{cm^{-3}\,s^{-1}}$. The efficiency is

$$
\eta(n)=\frac{Bn^2}{An+Bn^2+Cn^3},\qquad n>0. \tag{3}
$$

The theorem states that, for positive $A$, $B$ and $C$ independent of $n$, the only maximum lies at

$$
n_0=\sqrt{\frac AC} \tag{6}
$$

and has the value

$$
\eta_0=\frac{B}{B+2\sqrt{AC}}. \tag{7}
$$

There the defect and Auger rates are equal. The number of pairs lost without light per photon is $1/\eta-1=(A/n+Cn)/B$. With $x=n/n_0$ and $Q=B/\sqrt{AC}$,

$$
\eta=\frac{Q}{Q+x+1/x},\qquad \eta_0=\frac{Q}{Q+2}, \tag{9}
$$

so $x$ and $1/x$ give the same efficiency.

For unequal densities, $N_t$ defects per volume with capture coefficients $c_n$ and $c_p$, a fraction $f$ of them filled, give

$$
f=\frac{c_n n}{c_n n+c_p p},\qquad
R_{\rm defect}=\frac{N_t c_n c_p\,np}{c_n n+c_p p}. \tag{1}
$$

The radiative rate is then $Bnp$, and the Auger rates are $C_n n^2p$ and $C_p np^2$, with $C=C_n+C_p$.

The example has $A=4\times10^6\ \mathrm{s^{-1}}$, $B=2\times10^{-11}\ \mathrm{cm^3\,s^{-1}}$ and $C=10^{-30}\ \mathrm{cm^6\,s^{-1}}$, hence $n_0=2\times10^{18}\ \mathrm{cm^{-3}}$, $Q=10$ and $\eta_0=0.833$. A numerical search for the maximum of (3), repeated for 200 random sets of coefficients, differed from (6) and (7) by at most $1.7\times10^{-7}$ in position and $4\times10^{-16}$ in height, relative to their values.

### Why the peak is flat

Write $x=e^u$, so that $u$ is the logarithmic distance from the peak. Then $x+1/x=2\cosh u=2+u^2+\dots$ for small $u$. To leading order,

$$
\eta\approx\frac{Q}{Q+2+u^2}
\approx\eta_0\left(1-\frac{u^2}{Q+2}\right). \tag{10}
$$

There is no term linear in $u$. An error in the density thus costs efficiency in second order, and the peak is broader on this scale when $Q$ is larger.

This accounts for the different accuracies of the numerical search. A relative error in position of $1.7\times10^{-7}$ changes the height by a fraction $u^2/(Q+2)$, which is below $u^2/2\approx1.4\times10^{-14}$ for any positive $Q$. The height can therefore be found much more sharply than the position. The same holds for a measured curve: noise in the efficiency blurs the peak density more readily than the peak height.

### From density to current

A device is driven by a current. Let the active region have thickness $d$, and let $J$ be the current density. With elementary charge $q$, the current brings in $J/q$ pairs per area and time, hence $J/(qd)$ per volume and time. The density changes according to

$$
\frac{dn}{dt}=\frac{J}{qd}-R(n). \tag{11}
$$

**Lemma 3 (one steady state).** For each constant $J>0$ there is one steady density, and any other non-negative starting density moves towards it.

*Proof.* The slope $R'(n)=A+2Bn+3Cn^2$ is positive for $n\ge0$. The function $R$ starts at zero, is continuous and grows without bound. It therefore takes the value $J/(qd)$ once. Below that density $R$ is smaller than the supply and $n$ rises. Above it $R$ is larger and $n$ falls. Since there is no other steady density at which the motion could stop, $n$ approaches this one. $\square$

In the steady state

$$
J=qd\,R(n), \tag{12}
$$

and the number of photons created per injected pair is $Bn^2/(J/qd)=Bn^2/R=\eta$. While the density is still changing, supply and recombination differ, and this identification does not hold.

**Proposition 2 (peak current).** Plotted against current, the efficiency has one maximum, of the same height $\eta_0$, at

$$
J_0=qd\,\frac AC\left(B+2\sqrt{AC}\right). \tag{13}
$$

*Proof.* By Lemma 3 and (12), $J$ is a strictly increasing function of $n$. Changing from $n$ to $J$ stretches the horizontal axis without changing the order of its points, so the maximum stays a maximum with the same height. Its current is $qdR(n_0)$. The three terms of $R(n_0)$ follow from $n_0^2=A/C$:

$$
\begin{aligned}
An_0&=n_0^2\,\frac{A}{n_0}=\frac AC\sqrt{AC},\\
Bn_0^2&=\frac AC\,B,\\
Cn_0^3&=n_0^2\,Cn_0=\frac AC\sqrt{AC}.
\end{aligned}
$$

Their sum, multiplied by $qd$, is (13). $\square$

For $d=10^{-6}\ \mathrm{cm}$, or $10\ \mathrm{nm}$, the rate at the peak is $9.6\times10^{25}\ \mathrm{cm^{-3}\,s^{-1}}$. With $q=1.602\times10^{-19}\ \mathrm{C}$,

$$
J_0=1.602\times10^{-25}\times9.6\times10^{25}\ \mathrm{A\,cm^{-2}}
=15.4\ \mathrm{A\,cm^{-2}} .
$$

Two tests support this link. In the first, the density was found numerically for each current, and the efficiency was then maximized over current; the peak appeared at $15.4\ \mathrm{A\,cm^{-2}}$. In the second, equation (11) was integrated for an initially empty region supplied at $J_0$. The density settled at $2\times10^{18}\ \mathrm{cm^{-3}}$ and the photons per injected pair at $0.833$.

### The current axis is not symmetric

From $R=Bn^2/\eta$ and $n=xn_0$,

$$
\frac{J}{J_0}=\frac{Bn^2/\eta}{Bn_0^2/\eta_0}=x^2\,\frac{\eta_0}{\eta}. \tag{14}
$$

Let $J_-$ and $J_+$ be the currents at $1/x$ and $x$, which share the same efficiency. Multiplying the two cases of (14) cancels the powers of $x$:

$$
\sqrt{J_-J_+}=J_0\,\frac{\eta_0}{\eta}>J_0\qquad(x\ne1).
$$

On a logarithmic current axis, the midpoint between two equal efficiencies thus lies above the peak current. In the example the efficiency is $0.800$ at $4.0$ and at $64.1\ \mathrm{A\,cm^{-2}}$. The geometric mean is $16.0\ \mathrm{A\,cm^{-2}}$, slightly more than $J_0$.

Beyond the peak the light output still grows. From $n_0$ to $2n_0$ the radiative rate $Bn^2$ increases by a factor $4$, while the current increases from $15.4$ to $64.1\ \mathrm{A\,cm^{-2}}$, a factor $4.17$. With constant coefficients, a falling efficiency means that light grows more slowly than current, not that it becomes weaker. In a device that heats up as the current rises, the light itself can fall.

### Changing one coefficient

The height depends on the coefficients through $Q=B/\sqrt{AC}$ alone. Taking the logarithm of $\eta_0=Q/(Q+2)$ and differentiating,

$$
\frac{d\ln\eta_0}{d\ln Q}=1-\frac{Q}{Q+2}=1-\eta_0 .
$$

An emitter with a peak already near $1$ therefore gains little from a further increase of $Q$.

Since $A$ and $C$ enter $Q$ through their product, doubling either one lowers the peak equally. Here $Q$ becomes $10/\sqrt2=7.07$, and $\eta_0$ becomes $7.07/9.07=0.780$. The positions differ:

- Doubling $A$ moves the peak up to $2.83\times10^{18}\ \mathrm{cm^{-3}}$.
- Doubling $C$ moves it down to $1.41\times10^{18}\ \mathrm{cm^{-3}}$.
- Doubling $B$ leaves it at $2\times10^{18}\ \mathrm{cm^{-3}}$ and raises the efficiency to $20/22=0.909$.

A shift of the peak density with temperature or between samples thus tells which way the ratio $A/C$ has changed, provided that the model holds for both curves. A shift of the peak current does not tell this by itself, because by (13) that current also depends on $B$ and on the product $AC$.

### What an efficiency curve can determine

The peak height gives $Q=2\eta_0/(1-\eta_0)$, by solving (9) for $Q$. If the peak density is also known, then $A/B=n_0/Q$ and $C/B=1/(Qn_0)$. These are ratios. The absolute scale follows from the peak current and the thickness, because $J_0=qdBn_0^2/\eta_0$.

If only efficiency and current are measured, the density is missing. Equations (9) and (14) then contain just two constants, $Q$ and $J_0$. For fixed $d$, any chosen $n_0$ gives the same curve if

$$
B=\frac{\eta_0J_0}{qdn_0^2},\qquad
A=\frac{Bn_0}{Q},\qquad
C=\frac{B}{Qn_0}.
$$

The steady curve of efficiency against current therefore cannot determine all three coefficients, however accurately it is measured. An independent density, lifetime or coefficient is needed.

Nor does the curve identify the cause of a cubic loss. If carriers escape from the active region at a rate $Kn^3$ with constant $K$, and are counted among the losses, then $C$ is replaced by $C+K$ everywhere. The curve has the same form with or without this escape.

### When the coefficients depend on density

At high density the states near the band edges fill up, and constant coefficients become doubtful. This can begin at the peak density of the example. For parabolic bulk bands at 300 K and transitions that conserve crystal momentum, the radiative coefficient at $2\times10^{18}\ \mathrm{cm^{-3}}$ is about 5 percent below its low-density value if the electron and hole masses are $0.2$ and $1.5$ free-electron masses, and about 20 percent below it if they are $0.067$ and $0.5$. With the second pair of masses the bands are also inverted at this density, which means that light with photon energies just above the gap is amplified rather than absorbed. Stimulated emission is then negligible only if the path of the light through the active region is short enough for the amplification to stay small. A simple model lets the radiative coefficient fall as $B/(1+n/n_s)$, with a density scale $n_s$. The loss per photon is then

$$
\frac1\eta-1=\frac1B\left(\frac An+Cn\right)\left(1+\frac n{n_s}\right)
=\frac1B\left(\frac An+\frac A{n_s}+Cn+\frac{Cn^2}{n_s}\right).
$$

Setting the derivative of the last bracket to zero gives $-A/n^2+C+2Cn/n_s=0$. Multiplication by $n^2$ yields

$$
A=Cn^2+\frac{2Cn^3}{n_s}. \tag{15}
$$

The right side grows steadily from zero, so there is one solution. The loss falls below it and rises above it. At $n=n_0$ the first term on the right already equals $A$, and the right side is too large. The peak thus lies below $\sqrt{A/C}$. It is also lower than $\eta_0$, because the radiative coefficient is reduced at every positive density.

For $n_s=10^{19}\ \mathrm{cm^{-3}}$ the numerical search gives a peak at $1.72\times10^{18}\ \mathrm{cm^{-3}}$ with $\eta=0.808$. Equality of the two losses no longer holds there: by (15), $Cn^2<A$, and the Auger rate is the smaller one.

The outcome depends on which coefficients change. If $B$ and $C$ both carry the factor $1/(1+n/n_s)$, it cancels from the Auger loss per photon, and

$$
\frac1\eta-1=\frac1B\left(\frac An+\frac A{n_s}+Cn\right).
$$

The added term is constant. The peak remains at $\sqrt{A/C}$, formed with the low-density coefficients, but its height is reduced to $B/(B+2\sqrt{AC}+A/n_s)$. A peak in the expected place is thus no proof that the coefficients are constant.

### Doping and other departures

With acceptors present, $p=n+p_0$, where $p_0$ is the hole density supplied by doping. Dividing the defect rate (1) and the Auger rates by $Bnp$ gives

$$
\frac1\eta-1=\frac1B\left(\frac{N_tc_nc_p}{c_nn+c_pp}+C_nn+C_pp\right).
$$

Here $N_t$ is the defect density, $c_n$ and $c_p$ are the capture coefficients, and $C_n+C_p=C$. In the symmetric case $c_n=c_p=c$ and $C_n=C_p=C/2$, one has $A=N_tc/2$. With the mean density $m=(n+p)/2$, the bracket becomes $A/m+Cm$. The theorem then holds for $m$ in place of $n$. Since $m=n+p_0/2$, a peak at positive $n$ exists only if $p_0/2<\sqrt{A/C}$. With heavier doping the efficiency falls from the start.

Reabsorption is harmless in one simple case. If a fixed fraction $r<1$ of the photons creates new pairs in the active region, the net radiative loss is $(1-r)Bn^2$. Counting only the photons that escape reabsorption, the theorem holds with $B$ replaced by $(1-r)B$.

The power of the high-density loss matters more. For a loss $Kn^k$ with $k>2$ in place of $Cn^3$, the quantity to be minimized is $A/n+Kn^{k-2}$. Its derivative vanishes when

$$
\frac A{n^2}=(k-2)Kn^{k-3},\qquad\text{or}\qquad An=(k-2)Kn^k .
$$

For $k=3$ the two losses are equal, as before. For $k=4$ the defect loss at the peak is twice the other one, and neither (6) nor (7) applies.

Two further conditions concern operation. In a laser above threshold, stimulated emission adds a radiative rate that is not $Bn^2$, so the ratio (3) no longer describes the light. And if the current heats the device, $A$, $B$ and $C$ may change along the measured curve. The theorem then describes each set of coefficients separately, but not the curve that joins them. The computed values for the example are collected in the numerical output.

## Values computed for the example and the checks

```
defect coefficient A = 4.000e+06 s^-1
radiative coefficient B = 2.000e-11 cm^3 s^-1
Auger coefficient C = 1.000e-30 cm^6 s^-1
active thickness d = 1.000e-06 cm
sqrt(AC) = 2.000e-12 cm^3 s^-1
Q = B/sqrt(AC) = 10.0000 (pure number)
peak density, formula = 2.00000e+18 cm^-3
peak density, search = 2.00000e+18 cm^-3
peak efficiency, formula = 0.833333 (pure number)
peak efficiency, search = 0.833333 (pure number)
defect rate at peak = 8.000e+24 cm^-3 s^-1
radiative rate at peak = 8.000e+25 cm^-3 s^-1
Auger rate at peak = 8.000e+24 cm^-3 s^-1
total rate at peak = 9.600e+25 cm^-3 s^-1
peak current density, formula = 15.381 A cm^-2
peak current density, search = 15.381 A cm^-2
steady density after filling = 2.00000e+18 cm^-3
steady efficiency after filling = 0.833333
n/n0 =  0.1: eta = 0.4975, J = 0.2576 A cm^-2
n/n0 =  0.5: eta = 0.8000, J = 4.005 A cm^-2
n/n0 =  1.0: eta = 0.8333, J = 15.38 A cm^-2
n/n0 =  2.0: eta = 0.8000, J = 64.09 A cm^-2
n/n0 = 10.0: eta = 0.4975, J = 2576 A cm^-2
A doubled: peak at 2.8284e+18 cm^-3, eta = 0.7795
C doubled: peak at 1.4142e+18 cm^-3, eta = 0.7795
B doubled: peak at 2.0000e+18 cm^-3, eta = 0.9091
C = 0: eta at 1.0e+22 cm^-3 = 0.999980
falling B: density scale n_s = 1.000e+19 cm^-3
falling B: peak at 1.7246e+18 cm^-3, eta = 0.8084
random coefficient sets searched = 200
largest relative error of peak position = 1.7e-07
largest relative error of peak height = 4.4e-16
```
